**Neon 2p^5 3p: level energies and coupling purity from 36 determinants**

The program compares small J matrices for neon 2p^5 3p with a full calculation in the 36 six-electron determinants of the configuration. The parameters are the 2p–3p Slater integrals F2, G0, G2 and the spin-orbit constants zeta_2p and zeta_3p, obtained from a Hartree–Fock core and a frozen-core 3p orbital. Purity is the largest squared component of a level in the LS, jK or jj basis.

The program asserts that energies and all squared components agree between the two routes for three parameter sets. It also asserts the configuration averages, three of the jK–jj overlaps, the degenerate pairs without exchange and zeta_3p, and the weak and strong spin-orbit limits. The Hartree–Fock energy of neutral neon is compared with pyscf to within 2e-3 hartree, and the parameters with those from a larger p basis to within 2 %.

For the computed parameters the mean purities are 0.72 (LS), 0.79 (jK) and 0.71 (jj). Their ranking depends on the ratio of F2 to zeta_2p, and the parameters are not fitted to measured levels, so the ranking is not established for real neon. Taken together with J, the leading labels are all different in jK and jj, but only eight are distinct in LS, one repetition resting on a near tie (0.404 for 3D against 0.402 for 1P).

## Verification by program

```python
"""Neon 2p^5 3p: ten levels and their purity in LS, jK and jj coupling.

Result under test: small J blocks built from F2, G0, G2 (2p-3p Slater integrals)
and zeta_2p, zeta_3p reproduce the energies and the squared eigenvector
components of the full problem of 36 six-electron determinants.
a_c = -zeta_2p (core hole), a_e = zeta_3p, s = a_c + a_e, d = a_c - a_e.
jK: core j_c plus outer l gives K, then the outer spin gives J.
Purity = largest squared component. Energies are relative to the average.
Radial parameters: Hartree-Fock Ne+ core, frozen-core average-energy 3p.
"""
from fractions import Fraction
import numpy as np
from scipy.linalg import eigh, null_space
from scipy.special import gamma, gammainc, gammaincc
from scipy.constants import fine_structure, physical_constants
from pyscf import gto, scf

CM = physical_constants['hartree-inverse meter relationship'][0] / 100
logr = np.linspace(np.log(1e-6), np.log(150.0), 1000)
r = np.exp(logr)
w = r * (logr[1] - logr[0])
Z = 10


# ---------- radial Hartree-Fock in Slater-type functions ----------
def functions(exps, l):
    """Functions on the grid; overlap and one-electron energy in closed form.

    The s-wave kinetic integrand is finite at r = 0, so a grid that starts
    at a small positive r would lose part of it.
    """
    norm = np.sqrt((2 * exps) ** (2 * l + 3) / gamma(2 * l + 3))
    f = norm[:, None] * r ** (l + 1) * np.exp(-exps[:, None] * r)
    total = exps[:, None] + exps[None, :]
    scale = np.outer(norm, norm)

    def moment(p):
        return gamma(p + 1) / total ** (p + 1)

    overlap = scale * moment(2 * l + 2)
    slopes = ((l + 1) ** 2 * moment(2 * l)
              - (l + 1) * total * moment(2 * l + 1)
              + np.outer(exps, exps) * moment(2 * l + 2))
    h = scale * (slopes / 2 + l * (l + 1) / 2 * moment(2 * l)
                 - Z * moment(2 * l + 1))
    return norm, f, overlap, h


def pair_fields(ea, na, la, eb, nb, lb, k):
    """Potential of order k of each product, and its charge inside r."""
    a = (ea[:, None] + eb[None, :])[:, :, None]
    scale = (na[:, None] * nb[None, :])[:, :, None]
    m = la + lb + 2

    def inner(p):
        return gamma(p + 1) / a ** (p + 1) * gammainc(p + 1, a * r)

    outer = gamma(m - k) / a ** (m - k) * gammaincc(m - k, a * r)
    potential = scale * (inner(m + k) / r ** (k + 1) + r**k * outer)
    return potential, scale * inner(m)


def neon_hf(p_occ, es, ep):
    ns, fs, Ss, hs = functions(es, 0)
    npn, fp, Sp, hp = functions(ep, 1)
    uss, qss = pair_fields(es, ns, 0, es, ns, 0, 0)
    upp, qpp = pair_fields(ep, npn, 1, ep, npn, 1, 0)
    upp2, _ = pair_fields(ep, npn, 1, ep, npn, 1, 2)
    usp, _ = pair_fields(es, ns, 0, ep, npn, 1, 1)

    def integrals(f, g, u):
        rho = f[:, None, :] * g[None, :, :] * w
        return np.tensordot(rho, u, axes=(2, 2))

    ss = integrals(fs, fs, uss)
    sp = integrals(fs, fs, upp)
    pp0, pp2 = integrals(fp, fp, upp), integrals(fp, fp, upp2)
    x1 = integrals(fs, fp, usp)

    def coulomb(t, D):
        return np.einsum('abcd,cd->ab', t, D)

    def exchange(t, D):
        return np.einsum('acbd,cd->ab', t, D)

    def s_field_on_p(Ds):
        return (np.einsum('abcd,ab->cd', sp, Ds)
                - np.einsum('acbd,ab->cd', x1, Ds) / 6)

    def orbitals(Fs, Fp):
        cs = eigh(Fs, Ss)[1][:, :2]
        cp = eigh(Fp, Sp)[1][:, 0]
        return 2 * cs @ cs.T, np.outer(cp, cp), cp

    Ds, dp, cp = orbitals(hs, hp)
    for _ in range(150):
        Fs = hs + coulomb(ss, Ds) - exchange(ss, Ds) / 2
        Fs = Fs + p_occ * (coulomb(sp, dp) - exchange(x1, dp) / 6)
        Fp = hp + s_field_on_p(Ds)
        Fp = Fp + (p_occ - 1) * (coulomb(pp0, dp) - 2 / 25 * coulomb(pp2, dp))
        energy = 0.5 * (np.sum(Ds * (hs + Fs)) + p_occ * np.sum(dp * (hp + Fp)))
        newDs, newdp, cp = orbitals(Fs, Fp)
        change = abs(newDs - Ds).max() + abs(newdp - dp).max()
        Ds, dp = 0.4 * Ds + 0.6 * newDs, 0.4 * dp + 0.6 * newdp
    assert change < 1e-6
    if p_occ == 6:
        return energy
    F3 = hp + s_field_on_p(Ds) + 5 * (
        coulomb(pp0, dp) - exchange(pp0, dp) / 6 - exchange(pp2, dp) / 15)
    Q = null_space((cp @ Sp)[None, :])
    e3, c3 = eigh(Q.T @ F3 @ Q, Q.T @ Sp @ Q)
    c3 = Q @ c3[:, 0]

    def slater(t, a, b, c, e):
        return np.einsum('abcd,a,b,c,d->', t, a, b, c, e)

    F2 = slater(pp2, cp, cp, c3, c3)
    G0 = slater(pp0, cp, c3, cp, c3)
    G2 = slater(pp2, cp, c3, cp, c3)
    zetas = []
    for c, others in ((cp, 4), (c3, 5)):
        charge = (np.einsum('ab,abr->r', Ds, qss)
                  + others * np.einsum('ab,abr->r', dp, qpp))
        V = (-Z / r + np.einsum('ab,abr->r', Ds, uss)
             + others * np.einsum('ab,abr->r', dp, upp))
        density = (c @ fp) ** 2
        z = fine_structure**2 / 2 * np.sum(w * density * (Z - charge) / r**3)
        slope = np.gradient(V, logr) / r
        z_slope = fine_structure**2 / 2 * np.sum(w * density * slope / r)
        assert abs(z / z_slope - 1) < 3e-3  # finite-difference slope
        zetas.append(z)
    return energy, e3[0], np.array([F2, G0, G2] + zetas) * CM


s_exps = 1.0 * 1.45 ** np.arange(9)
p_exps = 0.25 * 1.5 ** np.arange(10)
E_ion, e_3p, params = neon_hf(5, s_exps, p_exps)
bigger = neon_hf(5, s_exps, 0.25 * 1.42 ** np.arange(12))[2]
basis_shift = np.max(abs(bigger / params - 1))
assert basis_shift < 0.02  # finite radial basis
gauss = [[0, [x, 1.0]] for x in 0.12 * 2.2 ** np.arange(18)]
gauss += [[1, [x, 1.0]] for x in 0.08 * 2.2 ** np.arange(11)]
mol = gto.M(atom='Ne 0 0 0', basis={'Ne': gauss}, verbose=0)
E_pyscf = scf.RHF(mol).kernel()
E_neutral = neon_hf(6, s_exps, p_exps)
assert abs(E_neutral - E_pyscf) < 2e-3  # two different finite bases

# ---------- road 1: 36 determinants of six electrons ----------
x, wx = np.polynomial.legendre.leggauss(5)
phi = 2 * np.pi * np.arange(8) / 8
ct, ph = [g.ravel() for g in np.meshgrid(x, phi, indexing='ij')]
wt = np.repeat(wx / 2, 8) / 8
st = np.sqrt(1 - ct**2)
n = np.array([st * np.cos(ph), st * np.sin(ph), ct])
prod = 3 * np.einsum('au,cu,u->acu', n, n, wt)
cosine = n.T @ n
angular = {k: np.einsum('acu,uv,bdv->abcd', prod, kernel, prod)
           for k, kernel in ((0, np.ones_like(cosine)),
                             (2, (3 * cosine**2 - 1) / 2))}
idx = np.arange(12)
shell, cart, spin = idx // 6, (idx % 6) // 2, idx % 2
dets = [(63 ^ (1 << h)) | (1 << e) for h in range(6) for e in range(6, 12)]
where = {det: i for i, det in enumerate(dets)}


def act(det, steps):
    sign = 1
    for orb, create in steps:
        if ((det >> orb) & 1) == create:
            return 0, 0
        if bin(det & ((1 << orb) - 1)).count('1') % 2:
            sign = -sign
        det ^= 1 << orb
    return sign, det


def one_body(o):
    M = np.zeros((36, 36), complex)
    for p, q in np.argwhere(abs(o) > 1e-12):
        p, q = int(p), int(q)
        for j, det in enumerate(dets):
            sign, new = act(det, [(q, 0), (p, 1)])
            if sign and new in where:
                M[where[new], j] += sign * o[p, q]
    return M


def two_body(k, kind):
    P, Q, R, S = np.ix_(idx, idx, idx, idx)
    v = angular[k][cart[P], cart[Q], cart[R], cart[S]]
    v = v * (spin[P] == spin[R]) * (spin[Q] == spin[S])
    a, b, c, e = shell[P], shell[Q], shell[R], shell[S]
    if kind == 'direct':
        v = v * ((a == c) & (b == e) & (a != b))
    elif kind == 'exchange':
        v = v * ((a == e) & (b == c) & (a != b))
    else:
        v = v * ((a + b + c + e) == 0)
    M = np.zeros((36, 36), complex)
    for p, q, s_, t in np.argwhere(abs(v) > 1e-12):
        p, q, s_, t = int(p), int(q), int(s_), int(t)
        if p == q or s_ == t:
            continue
        for j, det in enumerate(dets):
            sign, new = act(det, [(s_, 0), (t, 0), (q, 1), (p, 1)])
            if sign and new in where:
                M[where[new], j] += 0.5 * sign * v[p, q, s_, t]
    return M


eps = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[i, j, k], eps[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
one_l = [np.kron(-1j * eps[k], np.eye(2)) for k in range(3)]
one_s = [np.kron(np.eye(3), pauli[k] / 2) for k in range(3)]
in_shell = [np.diag([1.0, 0.0]), np.diag([0.0, 1.0])]
Lc, Le = [np.array([one_body(np.kron(q, o)) for o in one_l]) for q in in_shell]
Sc, Se = [np.array([one_body(np.kron(q, o)) for o in one_s]) for q in in_shell]
ls = sum(a @ b for a, b in zip(one_l, one_s))
units = [two_body(2, 'direct'), two_body(0, 'exchange'), two_body(2, 'exchange'),
         one_body(np.kron(in_shell[0], ls)), one_body(np.kron(in_shell[1], ls))]
averages = [np.trace(u).real / 36 for u in units]
assert np.allclose(averages, [0, -5 / 6, -1 / 3, 0, 0], atol=1e-10)
assert np.allclose(two_body(2, 'core'), -0.8 * np.eye(36), atol=1e-10)
units = [u - a * np.eye(36) for u, a in zip(units, averages)]


def square(v):
    return sum(o @ o for o in v)


J_vec = Lc + Le + Sc + Se
jc2 = square(Lc + Sc)
scheme_ops = {'LS': square(Lc + Le) + 0.1 * square(Sc + Se),
              'jK': jc2 + 0.1 * square(Lc + Sc + Le),
              'jj': jc2 + 0.1 * square(Le + Se)}
eJ, vJ = np.linalg.eigh(square(J_vec) + 0.01 * J_vec[2])
det_blocks = {}
for J in range(4):
    U = vJ[:, abs(eJ - J * (J + 1) - 0.01 * J) < 1e-8]
    det_blocks[J] = ([U.conj().T @ u @ U for u in units],
                     {k: U.conj().T @ o @ U for k, o in scheme_ops.items()})
assert [len(det_blocks[J][0][0]) for J in range(4)] == [2, 4, 3, 1]


def det_road(J, p):
    return sum(a * u for a, u in zip(p, det_blocks[J][0])), det_blocks[J][1]


# ---------- road 2: derived J blocks in the LS basis ----------
TERMS = {0: [(0, 0), (1, 1)], 1: [(0, 1), (1, 1), (2, 1), (1, 0)],
         2: [(1, 1), (2, 1), (2, 0)], 3: [(2, 1)]}  # (L, S)


def term_energy(L, S, F2, G0, G2):
    E = -(10, -5, 1)[L] / 25 * F2 - G0 / 6 - G2 / 15
    if S == 0:
        E += (6 * G0, 0, 12 / 25 * G2)[L]
    return E


def spin_orbit(J, ac, ae):
    s, d = ac + ae, ac - ae
    if J == 3:
        return np.array([[s / 2]])
    if J == 0:
        return np.array([[0, s / 2**.5], [s / 2**.5, -s / 2]])
    if J == 2:
        a, b, c = 3**.5 * d / 4, -s / 8**.5, 6**.5 * d / 4
        return np.array([[s / 4, a, b], [a, -s / 4, c], [b, c, 0]])
    a, b, c = d / 3**.5, (5 / 48)**.5 * d, d / 8**.5
    e, f = -s / 6**.5, (5 / 24)**.5 * s
    return np.array([[0, a, 0, e], [a, -s / 4, b, c],
                     [0, b, -3 * s / 4, f], [e, c, f, 0]])


def block_road(J, p):
    F2, G0, G2, z2, z3 = p
    H = np.diag([term_energy(L, S, F2, G0, G2) for L, S in TERMS[J]])
    H = H + spin_orbit(J, -z2, z3)
    one = np.eye(len(H))
    P3 = (spin_orbit(J, 1, 0) + one) / 1.5  # projector on j_c = 3/2
    P1 = one - P3
    ll = np.diag([L * (L + 1) / 2 - 2 for L, S in TERMS[J]])
    core2 = 3.75 * P3 + 0.75 * P1
    K2 = core2 + 2 * one + 2 * (1.5 * P3 @ ll @ P3 + 0.75 * P1 @ ll @ P1)
    je2 = 2.75 * one + 2 * spin_orbit(J, 0, 1)
    LS = np.diag([L * (L + 1) + 0.1 * S * (S + 1) for L, S in TERMS[J]])
    return H, {'LS': LS, 'jK': core2 + 0.1 * K2, 'jj': core2 + 0.1 * je2}


# ---------- labels, weights and purities ----------
def labels(J, scheme):
    if scheme == 'LS':
        out = list(TERMS[J])
    elif scheme == 'jK':
        out = [(c, K) for c in (.5, 1.5) for K in (.5, 1.5, 2.5)
               if abs(c - 1) <= K <= c + 1 and abs(K - J) == .5]
    else:
        out = [(c, e) for c in (.5, 1.5) for e in (.5, 1.5)
               if abs(c - e) <= J <= c + e]
    return sorted(out, key=label_value)


def label_value(q):
    return q[0] * (q[0] + 1) + 0.1 * q[1] * (q[1] + 1)


def scheme_basis(J, scheme, op):
    values, vectors = np.linalg.eigh(op)
    expected = [label_value(q) for q in labels(J, scheme)]
    assert np.allclose(values, expected, atol=1e-8)
    return vectors


def levels(road, p):
    out = []
    for J in range(4):
        H, ops = road(J, p)
        E, v = np.linalg.eigh(H)
        W = {k: abs(scheme_basis(J, k, o).conj().T @ v) ** 2
             for k, o in ops.items()}
        for i in range(len(E)):
            out.append((E[i], J, {k: W[k][:, i] for k in W}))
    return out


def means(p):
    result = levels(det_road, p)
    return [np.mean([x[2][k].max() for x in result]) for k in ('LS', 'jK', 'jj')]


worst_E = worst_W = 0.0
for p in (params, [3000, 700, 900, 400, 150], [500, 90, 40, 800, 300]):
    for a, b in zip(levels(det_road, p), levels(block_road, p)):
        worst_E = max(worst_E, abs(a[0] - b[0]))
        worst_W = max(worst_W, max(abs(a[2][k] - b[2][k]).max() for k in a[2]))
assert worst_E < 1e-6 and worst_W < 1e-7

# overlap of jK and jj states from the mean of l_e.s_e
overlap_lines = []
for J, c, K in ((2, 1.5, 2.5), (1, 1.5, 1.5), (1, .5, 1.5)):
    g = (K * (K + 1) + 2 - c * (c + 1)) / (2 * K * (K + 1))
    mean_ls = g * (J * (J + 1) - K * (K + 1) - .75) / 2
    weight = 2 / 3 * (mean_ls + 1)
    ops = det_blocks[J][1]
    u = scheme_basis(J, 'jK', ops['jK'])[:, labels(J, 'jK').index((c, K))]
    t = scheme_basis(J, 'jj', ops['jj'])[:, labels(J, 'jj').index((c, 1.5))]
    assert abs(abs(np.vdot(t, u)) ** 2 - weight) < 1e-8
    overlap_lines.append((J, c, K, weight))

# limits
F2, G0, G2, z2, z3 = params
pairs = np.sort([x[0] for x in levels(det_road, [F2, 0, 0, z2, 0])])
assert np.allclose(pairs[::2], pairs[1::2], atol=1e-7)
assert means([50, 0, 0, 500, 0])[1] > 0.999
assert means([0.1, 0.03, 0.02, 500, 100])[2] > 0.999


def weak_limit(a, b):
    return (1 + 1 / np.sqrt(1 + 8 * (a + b) ** 2 / (b - a) ** 2)) / 2


for a, b in ((z2, z3), (z2, 0.0)):
    weak = levels(det_road, [F2, G0, G2, 1e-4 * a, 1e-4 * b])
    top = np.sort([x[2]['LS'].max() for x in weak])
    assert np.allclose(top[:2], weak_limit(a, b), atol=2e-3)
    assert top[2] > 0.999
assert abs(weak_limit(z2, 0.0) - 2 / 3) < 1e-12


# ---------- printed results ----------
def name(scheme, q):
    if scheme == 'LS':
        return f"{2 * q[1] + 1}{'SPD'[q[0]]}"
    a, b = Fraction(q[0]), Fraction(q[1])
    return f"{a}[{b}]" if scheme == 'jK' else f"({a},{b})"


print(f"HF energy Ne: {E_neutral:.4f}, pyscf {E_pyscf:.4f} hartree")
print(f"HF energy Ne+: {E_ion:.4f} hartree; 3p orbital {e_3p:.5f} hartree")
for label, value in zip(('F2', 'G0', 'G2', 'zeta_2p', 'zeta_3p'), params):
    print(f"{label} = {value:.2f} cm^-1")
print(f"largest parameter change, larger basis: {100 * basis_shift:.3f} %")
print(f"s = {z3 - z2:.2f}, d = {-z2 - z3:.2f} cm^-1")
for S in (0, 1):
    print("term energies, cm^-1: " + ", ".join(
        f"{name('LS', (L, S))} {term_energy(L, S, F2, G0, G2):.2f}"
        for L in range(3)))
for J in range(4):
    H = block_road(J, params)[0]
    print(f"J={J} matrix, cm^-1, order "
          + " ".join(name('LS', q) for q in TERMS[J]))
    for row in H:
        print("  " + " ".join(f"{v:9.2f}" for v in row))
result = sorted(levels(det_road, params), key=lambda x: x[0])
print("levels: J, E (cm^-1), leading label and purity in LS, jK, jj")
for E, J, W in result:
    print(f"{J} {E:9.2f} " + " ".join(
        f"{name(k, labels(J, k)[int(np.argmax(W[k]))]):>9} {W[k].max():.3f}"
        for k in ('LS', 'jK', 'jj')))
print("J=1 LS weights, order " + " ".join(name('LS', q) for q in labels(1, 'LS')))
for E, J, W in result:
    if J == 1:
        print(f"  {E:9.2f} cm^-1: " + " ".join(f"{v:.3f}" for v in W['LS']))
distinct = [len({(J, int(np.argmax(W[k]))) for E, J, W in result})
            for k in ('LS', 'jK', 'jj')]
print("distinct pairs of J and leading label in LS, jK, jj:", *distinct)
print("mean purity in LS, jK, jj:")
for text, p in (("computed neon", params),
                ("zeta_3p = 0", [F2, G0, G2, z2, 0]),
                ("G0 = G2 = 0", [F2, 0, 0, z2, z3]),
                ("G0 = 0 only", [F2, 0, G2, z2, z3]),
                ("G0 = G2 = zeta_3p = 0", [F2, 0, 0, z2, 0]),
                ("zeta_2p times 10", [F2, G0, G2, 10 * z2, z3])):
    print(f"  {text}: " + " ".join(f"{v:.4f}" for v in means(p)))
print(f"weak spin-orbit limit, 1P1/3P1 purity: {weak_limit(z2, z3):.4f}")
for J, c, K, weight in overlap_lines:
    print(f"J={J} {name('jK', (c, K))}: weight of j_e=3/2 is {weight:.4f}")
print(f"two roads differ by {worst_E:.1e} cm^-1, weights by {worst_W:.1e}")
print("all assertions hold")
```

Printed output:

```
HF energy Ne: -128.5471, pyscf -128.5467 hartree
HF energy Ne+: -127.8178 hartree; 3p orbital -0.10668 hartree
F2 = 3017.94 cm^-1
G0 = 858.03 cm^-1
G2 = 776.86 cm^-1
zeta_2p = 596.40 cm^-1
zeta_3p = 6.33 cm^-1
largest parameter change, larger basis: 0.144 %
s = -590.07, d = -602.74 cm^-1
term energies, cm^-1: 1S 3746.23, 1P 408.79, 1D 57.38
term energies, cm^-1: 3S -1401.97, 3P 408.79, 3D -315.51
J=0 matrix, cm^-1, order 1S 3P
    3746.23   -417.24
    -417.24    703.83
J=1 matrix, cm^-1, order 3S 3P 3D 1P
   -1401.97   -347.99      0.00    240.89
    -347.99    556.31   -194.53   -213.10
       0.00   -194.53    127.04   -269.33
     240.89   -213.10   -269.33    408.79
J=2 matrix, cm^-1, order 3P 3D 1D
     261.28   -260.99    208.62
    -260.99   -168.00   -369.10
     208.62   -369.10     57.38
J=3 matrix, cm^-1, order 3D
    -610.55
levels: J, E (cm^-1), leading label and purity in LS, jK, jj
1  -1483.71        3S 0.964  3/2[1/2] 0.830 (3/2,3/2) 0.459
3   -610.55        3D 1.000  3/2[5/2] 1.000 (3/2,3/2) 1.000
2   -453.83        3D 0.688  3/2[5/2] 0.888 (3/2,1/2) 0.916
1   -146.47        3D 0.596  3/2[3/2] 0.802 (3/2,1/2) 0.445
2    -19.37        3P 0.528  3/2[3/2] 0.836 (3/2,3/2) 0.913
1    530.56        3D 0.404  1/2[3/2] 0.802 (1/2,1/2) 0.715
2    623.85        3P 0.451  1/2[3/2] 0.884 (1/2,3/2) 0.884
0    647.64        3P 0.982  1/2[1/2] 0.536 (1/2,1/2) 0.536
1    789.79        3P 0.645  1/2[1/2] 0.830 (1/2,3/2) 0.742
0   3802.41        1S 0.982  3/2[1/2] 0.536 (3/2,3/2) 0.536
J=1 LS weights, order 3S 1P 3P 3D
   -1483.71 cm^-1: 0.964 0.011 0.024 0.000
    -146.47 cm^-1: 0.000 0.268 0.136 0.596
     530.56 cm^-1: 0.000 0.402 0.194 0.404
     789.79 cm^-1: 0.036 0.319 0.645 0.000
distinct pairs of J and leading label in LS, jK, jj: 8 10 10
mean purity in LS, jK, jj:
  computed neon: 0.7240 0.7944 0.7146
  zeta_3p = 0: 0.7239 0.7944 0.7137
  G0 = G2 = 0: 0.7134 0.8529 0.7276
  G0 = 0 only: 0.7206 0.8529 0.7731
  G0 = G2 = zeta_3p = 0: 0.7136 0.8532 0.7264
  zeta_2p times 10: 0.6396 0.9832 0.8697
weak spin-orbit limit, 1P1/3P1 purity: 0.6635
J=2 3/2[5/2]: weight of j_e=3/2 is 0.2000
J=1 3/2[3/2]: weight of j_e=3/2 is 0.4444
J=1 1/2[3/2]: weight of j_e=3/2 is 0.1111
two roads differ by 3.0e-12 cm^-1, weights by 2.1e-14
all assertions hold
```
